# Where oxide vacancy creation pins the Fermi level of a gate: a program that tests the result

```python
"""
Result under test: creation of doubly charged oxide vacancies stops when
    E_D - E_F = G0/2,   G0 = g0 + kT ln(c/(1-c)).
E_D : mean donor level at the vacancy, E_F : gate Fermi level,
G0  : neutral formation free energy at vacancy fraction c,
g0  : the same without site mixing, gap : E_D - E_F.
U   : level (+/0) minus level (2+/+).
Internal units: eV, nm, vacancies per nm^2. Material values are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gammaln

# Physical constants in working units
COULOMB = const.e / const.epsilon_0 * 1e9          # e/epsilon_0 in V nm
K_B = const.k / const.e                          # eV/K

# Rough parameters: metal / Al2O3 cap / HfO2 / SiO2 / Si
temperature = 1300.0
kT = K_B * temperature
g0 = 2.0
donor_depth = 3.6                                # mean level below vacuum
affinity_hfo2 = 2.4
affinity_cap = 1.4
work_function = 5.0
hubbard_u = 0.4
cap_thickness, eps_cap = 1.0, 9.0
spacing, eps_hfo2 = 0.3, 22.0                     # oxygen plane spacing
film_planes = 10
site_volume_density = 55.0                       # oxygen sites per nm^3
sites = site_volume_density * spacing            # per nm^2 in one plane
interlayer, eps_sio2 = 1.0, 3.9
substrate_work_function = 4.6
tunnel_mass = 0.4
attempt_rate = 1e13
breakdown_field = 10.0                           # MV/cm, thin cap
sio2_density = 22.0                              # formula units per nm^3
initial_gap = work_function - donor_depth
path = cap_thickness / eps_cap + spacing / eps_hfo2


def solve_planes(count, start_gap, cost=g0, thermal=kT):
    """Equilibrium gaps and densities, ordered from the gate inwards."""
    def march(last_gap):
        gap = last_gap
        gaps = [gap]
        densities = [sites * expit((2 * gap - cost) / thermal)]
        for _ in range(count - 1):
            gap += 2 * COULOMB * sum(densities) * spacing / eps_hfo2
            gaps.append(gap)
            densities.append(sites * expit((2 * gap - cost) / thermal))
        gate_gap = gap + 2 * COULOMB * sum(densities) * path
        return gate_gap, np.array(gaps[::-1]), np.array(densities[::-1])
    root = brentq(lambda x: march(x)[0] - start_gap, -1.0, start_gap,
                  xtol=1e-14)
    return march(root)[1:]


def field_energy(densities):
    """Field energy per area from the energy density in each region."""
    behind = np.cumsum(densities[::-1], axis=0)[::-1]
    energy = 0.5 * COULOMB * (2 * behind[0])**2 * cap_thickness / eps_cap
    for enclosed in behind:
        energy = energy + (0.5 * COULOMB * (2 * enclosed)**2
                           * spacing / eps_hfo2)
    return energy


# Test 1: explicit count of vacancies on a finite lattice
area = 1.0e5
site_count = int(round(sites * area))
counts = np.arange(0, site_count // 10)
log_ways = (gammaln(site_count + 1) - gammaln(counts + 1)
            - gammaln(site_count - counts + 1))
electrostatic = area * field_energy(np.array([counts / area]))


def counted_minimum(start_gap, thermal):
    free = (counts * (g0 - 2 * start_gap) + electrostatic
            - thermal * log_ways)
    best = int(np.argmin(free))
    steps = np.diff(free)
    assert np.all(steps[:best] < 0) and np.all(steps[best + 1:] > 0)
    return best, start_gap - 2 * COULOMB * best / area * path


# One vacancy moves the gap by about 5e-5 eV, which sets the tolerance.
count_hot, gap_hot = counted_minimum(initial_gap, kT)
fraction_hot = count_hot / site_count
rule_hot = 0.5 * (g0 + kT * np.log(fraction_hot / (1 - fraction_hot)))
assert abs(gap_hot - rule_hot) < 1e-4
for trial_work_function in (4.8, 5.0, 5.2):
    _, gap_cold = counted_minimum(trial_work_function - donor_depth, 0.0)
    assert abs(gap_cold - g0 / 2) < 1e-4
below_threshold, _ = counted_minimum(0.9, 0.0)
assert below_threshold == 0

# Test 2: donor levels from a two-electron Fock-space Hamiltonian
occupied = np.diag([0.0, 1.0])
identity = np.eye(2)
n_up = np.kron(occupied, identity)
n_down = np.kron(identity, occupied)
number = n_up + n_down


def vacancy_hamiltonian(mean_level, repulsion):
    first_level = mean_level - repulsion / 2
    return first_level * number + repulsion * n_up @ n_down


def stopping_fermi_level(mean_level, repulsion, cost):
    hamiltonian = vacancy_hamiltonian(mean_level, repulsion)

    def cheapest(fermi):
        grand = hamiltonian - fermi * number
        neutral = grand[3, 3]
        return cost + np.linalg.eigvalsh(grand)[0] - neutral
    return brentq(cheapest, mean_level - 10, mean_level + 10)


for repulsion in (-0.5, 0.4, 1.5):
    stop = stopping_fermi_level(-donor_depth, repulsion, g0)
    assert abs(stop - (-donor_depth - g0 / 2)) < 1e-9
large_u = 2.6
stop_single = stopping_fermi_level(-donor_depth, large_u, g0)
assert abs(stop_single - (-donor_depth + large_u / 2 - g0)) < 1e-9
assert stop_single > -donor_depth - g0 / 2

# Main example: one plane of vacancies
gaps, densities = solve_planes(1, initial_gap)
gap, density = gaps[0], densities[0]
fraction = density / sites
mixing = kT * np.log(fraction / (1 - fraction))
neutral_cost = g0 + mixing
assert abs(gap - gap_hot) < 1e-4
assert neutral_cost > max(0.0, hubbard_u)
level_shift = initial_gap - gap
cap_drop = 2 * COULOMB * density * cap_thickness / eps_cap
hfo2_drop = 2 * COULOMB * density * spacing / eps_hfo2
cap_field = cap_drop / cap_thickness * 10         # V/nm to MV/cm
low_gap = solve_planes(1, 4.8 - donor_depth)[0][0]
high_gap = solve_planes(1, 5.2 - donor_depth)[0][0]
pinning_slope = (high_gap - low_gap) / 0.4
assert 0 < pinning_slope < 0.2

# Share of singly charged vacancies, Fermi level taken as zero
state_energy = np.diag(vacancy_hamiltonian(gap, hubbard_u))
weights = np.exp(-state_energy / kT)
electrons = np.diag(number)
single_ratio = weights[electrons == 1].sum() / weights[electrons == 0].sum()
assert np.isclose(single_ratio, 2 * np.exp(-(gap - hubbard_u / 2) / kT))

# Neglected effect: vacancies spread through the film
film_gaps, film_densities = solve_planes(film_planes, initial_gap)


def film_free_energy(trial):
    c = trial / sites
    entropy = -sites * np.sum(c * np.log(c) + (1 - c) * np.log1p(-c))
    return (np.sum(trial) * (g0 - 2 * initial_gap)
            + field_energy(trial) - kT * entropy)


film_minimum = film_free_energy(film_densities)
for plane in range(film_planes):
    for factor in (0.98, 1.02):
        trial = film_densities.copy()
        trial[plane] *= factor
        assert film_free_energy(trial) > film_minimum


# Neglected effect: self-image energy of one discrete 2+ charge
def image_energy(cap):
    def reflected(k):
        screen = eps_hfo2 * np.tanh(k * cap)
        return ((screen - eps_cap) / (screen + eps_cap)
                * np.exp(-2 * k * spacing))
    integral = quad(reflected, 0, 40 / spacing, limit=300)[0]
    return 4 * COULOMB / (8 * np.pi * eps_hfo2) * integral


metal_contact = -4 * COULOMB / (16 * np.pi * eps_hfo2 * spacing)
assert abs(image_energy(1e-6) / metal_contact - 1) < 1e-3
self_image = image_energy(cap_thickness)
image_gap = solve_planes(1, initial_gap, g0 + self_image)[0][0]

# Neglected effect: substrate as a second electrode, treated as a metal
back_path = ((film_planes - 1) * spacing / eps_hfo2
             + interlayer / eps_sio2)
substrate_gap = substrate_work_function - donor_depth
joint = 1 / path + 1 / back_path
bare_gap = (initial_gap / path + substrate_gap / back_path) / joint
shared_gap = brentq(
    lambda x: x - bare_gap + 2 * COULOMB / joint
    * sites * expit((2 * x - g0) / kT), -1.0, bare_gap)


# Neglected effect: finite time for electrons to tunnel to the gate
def decay(barrier):
    return np.sqrt(2 * tunnel_mass * const.m_e * const.e
                   * barrier) / const.hbar * 1e-9


hfo2_barrier = donor_depth - affinity_hfo2
cap_barrier = donor_depth - affinity_cap
action = quad(lambda x: decay(hfo2_barrier + hfo2_drop * x / spacing),
              0, spacing)[0]
action += quad(lambda x: decay(cap_barrier + hfo2_drop
                              + cap_drop * x / cap_thickness),
               0, cap_thickness)[0]
tunnel_time = np.exp(2 * action) / attempt_rate

# Neglected effect: thermal electrons in the HfO2 conduction band
band_density = 2 * (const.m_e * const.k * temperature
                    / (2 * np.pi * const.hbar**2))**1.5 * 1e-27
free_sheet = (band_density * np.exp(-(hfo2_barrier + gap) / kT)
              * film_planes * spacing)
sink_oxide = density / 2 / sio2_density
cheap_gap = solve_planes(1, initial_gap, g0 - 0.5)[0][0]
dear_gap = solve_planes(1, initial_gap, g0 + 0.5)[0][0]


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough typical material values)")
show("Anneal temperature", temperature, "K", ".0f")
show("Thermal energy kT", kT, "eV", ".4f")
show("Neutral cost without mixing g0", g0, "eV", ".2f")
show("Mean donor level below vacuum", donor_depth, "eV", ".2f")
show("Initial gate work function", work_function, "eV", ".2f")
show("Level difference U", hubbard_u, "eV", ".2f")
show("Al2O3 cap thickness", cap_thickness, "nm", ".1f")
show("Al2O3 relative permittivity", eps_cap, "", ".1f")
show("Vacancy plane depth in HfO2", spacing, "nm", ".1f")
show("HfO2 relative permittivity", eps_hfo2, "", ".1f")
show("Oxygen sites in plane", sites * 1e14, "cm^-2", ".3e")
print("MAIN RESULT (one plane)")
show("Initial gap E_D-E_F", initial_gap, "eV")
show("Low-temperature stopping gap g0/2", g0 / 2, "eV")
show("Vacancy density", density * 1e14, "cm^-2", ".3e")
show("Vacancy fraction c", fraction, "", ".5f")
show("Mixing term kT ln(c/(1-c))", mixing, "eV")
show("Neutral cost with mixing G0", neutral_cost, "eV")
show("Stopping gap G0/2", neutral_cost / 2, "eV")
show("Gap from electrostatics", gap, "eV")
show("Gap from explicit counting", gap_hot, "eV")
show("Donor level shift", level_shift, "eV")
show("Effective work function", donor_depth + gap, "eV")
show("Effective value, 4.8 eV gate", donor_depth + low_gap, "eV")
show("Effective value, 5.2 eV gate", donor_depth + high_gap, "eV")
show("Pinning slope", pinning_slope)
print("SINGLE-DONATION CASE (low temperature)")
show("Large U", large_u, "eV", ".2f")
show("Stopping gap for large U", -donor_depth - stop_single, "eV")
print("NEGLECTED EFFECTS (one plane unless marked Film)")
show("Film thickness", film_planes * spacing, "nm", ".1f")
show("Film: gap at first plane", film_gaps[0], "eV")
show("Film: gap at last plane", film_gaps[-1], "eV")
show("Film: total vacancies", film_densities.sum() * 1e14, "cm^-2", ".3e")
show("Self-image energy", self_image, "eV", ".4f")
show("Gap with self-image", image_gap, "eV")
show("Gap with substrate sharing", shared_gap, "eV")
show("Singly/doubly charged ratio", single_ratio, "", ".4f")
show("Free electrons/vacancies", free_sheet / density, "", ".2e")
show("Tunnelling time to gate", tunnel_time, "s", ".1e")
show("Field in cap", cap_field, "MV/cm", ".2f")
show("Rough cap breakdown field", breakdown_field, "MV/cm", ".0f")
show("SiO2 grown by oxygen sink", sink_oxide, "nm", ".4f")
show("Gap if g0 is 0.5 eV lower", cheap_gap, "eV")
show("Gap if g0 is 0.5 eV higher", dear_gap, "eV")
print("success")
```

It prints:

```
INPUTS (rough typical material values)
Anneal temperature: 1300 K
Thermal energy kT: 0.1120 eV
Neutral cost without mixing g0: 2.00 eV
Mean donor level below vacuum: 3.60 eV
Initial gate work function: 5.00 eV
Level difference U: 0.40 eV
Al2O3 cap thickness: 1.0 nm
Al2O3 relative permittivity: 9.0
Vacancy plane depth in HfO2: 0.3 nm
HfO2 relative permittivity: 22.0
Oxygen sites in plane: 1.650e+15 cm^-2
MAIN RESULT (one plane)
Initial gap E_D-E_F: 1.400 eV
Low-temperature stopping gap g0/2: 1.000 eV
Vacancy density: 1.471e+13 cm^-2
Vacancy fraction c: 0.00891
Mixing term kT ln(c/(1-c)): -0.528 eV
Neutral cost with mixing G0: 1.472 eV
Stopping gap G0/2: 0.736 eV
Gap from electrostatics: 0.736 eV
Gap from explicit counting: 0.736 eV
Donor level shift: 0.664 eV
Effective work function: 4.336 eV
Effective value, 4.8 eV gate: 4.318 eV
Effective value, 5.2 eV gate: 4.350 eV
Pinning slope: 0.080
SINGLE-DONATION CASE (low temperature)
Large U: 2.60 eV
Stopping gap for large U: 0.700 eV
NEGLECTED EFFECTS (one plane unless marked Film)
Film thickness: 3.0 nm
Film: gap at first plane: 0.690 eV
Film: gap at last plane: 0.539 eV
Film: total vacancies: 1.572e+13 cm^-2
Self-image energy: 0.0359 eV
Gap with self-image: 0.753 eV
Gap with substrate sharing: 0.742 eV
Singly/doubly charged ratio: 0.0167
Free electrons/vacancies: 1.44e-07
Tunnelling time to gate: 2.8e-08 s
Field in cap: 5.91 MV/cm
Rough cap breakdown field: 10 MV/cm
SiO2 grown by oxygen sink: 0.0033 nm
Gap if g0 is 0.5 eV lower: 0.503 eV
Gap if g0 is 0.5 eV higher: 0.963 eV
success
```
